# Why hydrogen passivates both boron and phosphorus in silicon: test program

```python
# Result under test: hydrogen passivates both B acceptors and P donors in Si.
# In the two samples below, free H is mainly H+ (B-doped) or H- (P-doped). In
# n-type Si with EF below the H+/H- crossing, H+ prevails instead.
# In these samples each H removes about one carrier, and most of the hydrogen
# pairs with the dopant. A Si-H bond may face the empty orbital of threefold B
# (two electrons) but avoids the lone pair of threefold P (four electrons).
# Symbols: EF Fermi level from the conduction-band edge (eV); N dopant density,
# H hydrogen density, x pair density (cm^-3); K pairing constant (cm^3);
# R Coulomb capture radius (nm); D diffusivity (cm^2/s); S orbital overlap.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
kB = sc.k / sc.e
T = 400.0
kT = kB * T
gap = 1.10
eps_r = 11.7
N, H = 1e17, 8e16
n_si = 5e22
levels = (-0.2, -0.6)              # donor (+/0), acceptor (0/-), rough values
binding = {"B": 0.8, "P": 0.5}     # eV, rough values
barrier = {"B": 0.5, "P": 0.7}     # eV, migration of H+ and of H-
D0 = 1e-2                          # cm^2/s, rough value
sites = {"B": 2 * n_si, "P": n_si}  # bond centres, tetrahedral sites


def band_density(mass):
    return 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


Nc, Nv = band_density(1.08), band_density(1.0)


def fractions(EF, lev=levels):
    """Shares of H+, H0, H-; prefactors count sites per Si atom and spin."""
    w = np.array([2 * np.exp(-(EF - lev[0]) / kT), 4.0,
                  np.exp((EF - lev[1]) / kT)])
    return w / w.sum()


# --- charge states: negative U against a positive-U control ---
cross = brentq(lambda E: fractions(E)[0] - fractions(E)[2], -1.0, -0.05)
cross_formula = sum(levels) / 2 + kT / 2 * np.log(2)
assert abs(cross - cross_formula) < 1e-8
EF_grid = np.linspace(-gap, 0, 2201)
neutral_max = max(fractions(E)[1] for E in EF_grid)
neutral_control = max(fractions(E, levels[::-1])[1] for E in EF_grid)
assert neutral_max < 0.05 and neutral_control > 0.9


# --- full equilibrium: Fermi level and hydrogen activity together ---
def equilibrium(dopant, Eb, lev=levels):
    ion = 0 if dopant == "B" else 2
    sign = -1 if dopant == "B" else 1

    def hydrogen(EF):
        f = fractions(EF, lev)

        def split(log_y):
            y = np.exp(log_y)          # occupation of one free-ion site
            b = 4 * y * np.exp(Eb / kT)  # four pair sites per dopant
            return sites[dopant] * y / f[ion], N * b / (1 + b)

        root = brentq(lambda u: sum(split(u)) / H - 1, -200, 0)
        free, paired = split(root)
        return f, free, paired

    def charge(EF):
        f, free, paired = hydrogen(EF)
        p, n = Nv * np.exp(-(EF + gap) / kT), Nc * np.exp(EF / kT)
        return (p - n + free * (f[0] - f[2]) + sign * (N - paired)) / N

    EF = brentq(charge, -gap, 0)
    f, free, paired = hydrogen(EF)
    carriers = (Nv * np.exp(-(EF + gap) / kT) if dopant == "B"
                else Nc * np.exp(EF / kT))
    return EF, carriers, paired, f[ion]


def pair_constant(dopant, temperature):
    return 4 / sites[dopant] * np.exp(binding[dopant] / (kB * temperature))


full, unpaired = {}, {}
for X in "BP":
    full[X] = equilibrium(X, binding[X])
    unpaired[X] = equilibrium(X, -5.0)
    K = pair_constant(X, T)
    s = N + H + 1 / K
    x_formula = 2 * N * H / (s + np.sqrt(s * s - 4 * N * H))
    assert abs(full[X][2] / x_formula - 1) < 0.01
    for case in (full[X], unpaired[X]):
        assert abs(case[1] / (N - H) - 1) < 0.02
        assert case[3] > 0.99
    assert unpaired[X][2] < 1e-6 * H
# Control: an acceptor level far above the band edge is never occupied.
donor_only = equilibrium("P", binding["P"], (levels[0], 0.6))
assert donor_only[1] > 0.99 * N
P_low = equilibrium("P", binding["P"] - 0.1)[2] / H
P_high = equilibrium("P", binding["P"] + 0.1)[2] / H

# --- capture by Coulomb attraction: quadrature against closed form ---
contact = 0.25


def coulomb_radius(temperature):
    return sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * kB * temperature) * 1e9


def effective_radius(temperature):
    R = coulomb_radius(temperature)
    return R / (1 - np.exp(-R / contact))


R = coulomb_radius(T)
resistance = quad(lambda r: np.exp(-R / r) / r**2, contact, np.inf)[0]
assert abs(1 / resistance / effective_radius(T) - 1) < 1e-6


def times(X, temperature):
    D = D0 * np.exp(-barrier[X] / (kB * temperature))
    rate = 4 * np.pi * D * effective_radius(temperature) * 1e-7
    return 1 / (rate * N), pair_constant(X, temperature) / rate


# --- two against four electrons in the same pair of orbitals ---
Es, Ex, S, wh = -12.0, -10.0, 0.25, 1.75
mean = (Es + Ex) / 2
beta = wh * S * mean
roots = eigh([[Es, beta], [beta, Ex]], [[1, S], [S, 1]], eigvals_only=True)
two_electron = 2 * (roots[0] - Es)
four_electron = 2 * (roots.sum() - Es - Ex)
four_formula = -4 * S * (beta - mean * S) / (1 - S * S)
assert two_electron < 0 < four_electron
assert abs(four_electron - four_formula) < 1e-10

# --- molecular test: Si-H unit reflected through the plane of its caps ---
si_h = 1.48


def geometry(X, gap_xh, towards):
    h = si_h / 3
    zx = -(h + si_h + gap_xh)
    side = -1 if towards else 1
    if X == "B":
        radius, drop = 1.19, 0.0
    else:
        length, angle = 1.42, np.radians(93.5)
        radius = 2 * length * np.sin(angle / 2) / np.sqrt(3)
        drop = np.sqrt(length**2 - radius**2)
    dopant_part = [(X, (0, 0, zx))]
    silane = [("Si", (0, 0, side * h)), ("H", (0, 0, side * (h + si_h)))]
    for k in range(3):
        a = 2 * np.pi * k / 3
        b = a + np.pi / 3
        r = si_h * np.sqrt(8) / 3
        silane.append(("H", (r * np.cos(a), r * np.sin(a), 0)))
        dopant_part.append(("H", (radius * np.cos(b), radius * np.sin(b),
                                  zx - drop)))
    return dopant_part, silane


def energy(atoms):
    mol = gto.M(atom=atoms, basis="6-31g**", verbose=0)
    mf = scf.RHF(mol).run()
    assert mf.converged
    return mp.MP2(mf).run().e_tot * sc.value("Hartree energy in eV")


def ghost(part):
    return [("ghost-" + name, xyz) for name, xyz in part]


distances = (1.5, 1.8, 2.1)
preference = {}
for X in "BP":
    values = []
    for d in distances:
        pair = [energy(sum(geometry(X, d, t), [])) for t in (True, False)]
        values.append(pair[0] - pair[1])
    preference[X] = np.array(values)
best = int(np.argmin(preference["B"]))
assert preference["B"][best] < 0
assert np.all(preference["P"] > 0) and preference["P"][0] > 0.3
assert preference["P"][0] - preference["B"][0] > 0.3
monomers = []
for towards in (True, False):
    a, b = geometry("B", distances[best], towards)
    monomers.append(energy(a + ghost(b)) + energy(ghost(a) + b))
corrected = preference["B"][best] - (monomers[0] - monomers[1])


# --- critical dipole: Legendre basis against finite differences ---
def lowest_legendre(p):
    l = np.arange(30)
    off = -2 * p * (l[:-1] + 1) / np.sqrt((2 * l[:-1] + 1) * (2 * l[:-1] + 3))
    return eigh_tridiagonal(l * (l + 1.0), off, eigvals_only=True)[0]


def lowest_grid(p, m=1000):
    edge = np.linspace(-1, 1, m + 1)
    c = (1 - edge**2) / (2 / m)**2
    centre = (edge[1:] + edge[:-1]) / 2
    return eigh_tridiagonal(c[1:] + c[:-1] - 2 * p * centre, -c[1:-1],
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


p_crit = brentq(lambda p: lowest_legendre(p) + 0.25, 0.1, 2)
p_grid = brentq(lambda p: lowest_grid(p) + 0.25, 0.1, 2)
assert abs(p_crit - p_grid) < 1e-3
bohr = sc.value("Bohr radius") * 1e9
d_light = p_crit * eps_r * bohr / 0.26
d_heavy = p_crit * eps_r * bohr / 0.92
d_pair = 0.40                      # nm, rough P to H separation, Si unrelaxed
# If Si relaxes to or through the plane of its neighbours, P to H is about
# 0.46 to 0.54 nm, and the heavy-mass threshold no longer excludes binding.
assert d_pair < d_heavy < d_light
freeze = 4 * N / Nv * np.exp(0.045 / kT)

# --- printed results ---
print(f"Inputs: T = {T:.0f} K, kT = {kT:.5f} eV, gap = {gap:.2f} eV")
print(f"Dopants N = {N:.1e}, hydrogen H = {H:.1e} cm^-3")
print(f"Band densities Nc = {Nc:.2e}, Nv = {Nv:.2e} cm^-3")
print(f"H levels from Ec: (+/0) {levels[0]:.2f}, (0/-) {levels[1]:.2f} eV")
print(f"U = {levels[1] - levels[0]:.2f} eV")
print(f"H+ and H- equally likely at EF - Ec = {cross:.4f} eV")
print(f"Largest H0 share: {neutral_max:.4f}")
print(f"Largest H0 share, positive-U control: {neutral_control:.4f}")
for X in "BP":
    EF, carriers, x, share = full[X]
    print(f"{X}: binding {binding[X]:.2f} eV, barrier {barrier[X]:.2f} eV")
    print(f"{X}: K = {pair_constant(X, T):.3e} cm^3")
    print(f"{X}: EF - Ec = {EF:.4f} eV, carriers = {carriers:.4e} cm^-3")
    print(f"{X}: carriers without pairing = {unpaired[X][1]:.4e} cm^-3")
    print(f"{X}: pairs = {x:.4e} cm^-3, share of H paired = {x / H:.4f}")
    print(f"{X}: share of free H with opposite charge = {share:.5f}")
    print(f"{X}: charged centres {N + H:.2e} -> {N + H - 2 * x:.3e} cm^-3")
    for temp in (400.0, 300.0):
        capture, release = times(X, temp)
        print(f"{X}: {temp:.0f} K capture {capture:.2e} s, "
              f"release {release:.2e} s")
print(f"P control, H without acceptor level: n = {donor_only[1]:.3e} cm^-3")
print(f"P paired share, binding -/+ 0.1 eV: {P_low:.3f} / {P_high:.3f}")
print(f"Coulomb radius at 400 K: {R:.3f} nm; at 300 K: "
      f"{coulomb_radius(300.0):.3f} nm")
print(f"Diffusion prefactor {D0:.2g} cm^2/s, contact radius {contact} nm")
print(f"Orbital model: Es {Es}, Ex {Ex}, beta {beta:.3f} eV, S {S}, k {wh}")
print(f"Two-electron energy change: {two_electron:.3f} eV")
print(f"Four-electron energy change: {four_electron:.3f} eV")
print("MP2/6-31G** E(H towards dopant) - E(H away), eV:")
for i, d in enumerate(distances):
    print(f"  dopant-H {d:.1f} angstrom: B {preference['B'][i]:+.3f}, "
          f"P {preference['P'][i]:+.3f}")
print(f"B at {distances[best]:.1f} angstrom, counterpoise-corrected: "
      f"{corrected:+.3f} eV")
print(f"Critical dipole: {p_crit:.4f} e x effective Bohr radius")
print(f"Critical separation, mass 0.26: {d_light:.3f} nm")
print(f"Critical separation, mass 0.92: {d_heavy:.3f} nm")
print(f"P to H separation, rough, Si unrelaxed: {d_pair:.2f} nm")
print(f"Neglected dopant freeze-out before H, acceptor: {100 * freeze:.1f} %")
print("all assertions hold")
```

It prints:

```
Inputs: T = 400 K, kT = 0.03447 eV, gap = 1.10 eV
Dopants N = 1.0e+17, hydrogen H = 8.0e+16 cm^-3
Band densities Nc = 4.34e+19, Nv = 3.86e+19 cm^-3
H levels from Ec: (+/0) -0.20, (0/-) -0.60 eV
U = -0.40 eV
H+ and H- equally likely at EF - Ec = -0.3881 eV
Largest H0 share: 0.0043
Largest H0 share, positive-U control: 0.9979
B: binding 0.80 eV, barrier 0.50 eV
B: K = 4.804e-13 cm^3
B: EF - Ec = -0.8392 eV, carriers = 2.0000e+16 cm^-3
B: carriers without pairing = 2.0000e+16 cm^-3
B: pairs = 7.9992e+16 cm^-3, share of H paired = 0.9999
B: share of free H with opposite charge = 1.00000
B: charged centres 1.80e+17 -> 2.002e+16 cm^-3
B: 400 K capture 4.44e-04 s, release 2.13e+01 s
B: 300 K capture 4.20e-02 s, release 4.62e+06 s
P: binding 0.50 eV, barrier 0.70 eV
P: K = 1.595e-16 cm^3
P: EF - Ec = -0.2647 eV, carriers = 2.0023e+16 cm^-3
P: carriers without pairing = 2.0142e+16 cm^-3
P: pairs = 6.7164e+16 cm^-3, share of H paired = 0.8396
P: share of free H with opposite charge = 0.99898
P: charged centres 1.80e+17 -> 4.567e+16 cm^-3
P: 400 K capture 1.47e-01 s, release 2.35e+00 s
P: 300 K capture 9.61e+01 s, release 1.93e+05 s
P control, H without acceptor level: n = 1.272e+17 cm^-3
P paired share, binding -/+ 0.1 eV: 0.379 / 0.984
Coulomb radius at 400 K: 3.571 nm; at 300 K: 4.761 nm
Diffusion prefactor 0.01 cm^2/s, contact radius 0.25 nm
Orbital model: Es -12.0, Ex -10.0, beta -4.812 eV, S 0.25, k 1.75
Two-electron energy change: -1.761 eV
Four-electron energy change: 2.200 eV
MP2/6-31G** E(H towards dopant) - E(H away), eV:
  dopant-H 1.5 angstrom: B +0.062, P +3.334
  dopant-H 1.8 angstrom: B -0.035, P +1.590
  dopant-H 2.1 angstrom: B -0.053, P +0.724
B at 2.1 angstrom, counterpoise-corrected: -0.025 eV
Critical dipole: 0.6393 e x effective Bohr radius
Critical separation, mass 0.26: 1.522 nm
Critical separation, mass 0.92: 0.430 nm
P to H separation, rough, Si unrelaxed: 0.40 nm
Neglected dopant freeze-out before H, acceptor: 3.8 %
all assertions hold
```
